# Surface-diffusion smoothing of sidewalls: the fourth-power law and the roughness spectrum: a program that tests the result

```python
"""Surface-diffusion smoothing of a nearly flat, isotropic sidewall.

Result under test: a roughness component of wavenumber k has amplitude decay
rate B k^4, with B = D gamma Omega^2 nu / (kB T), so the power spectrum is
    S(k,t) = S(k,0) exp(-2 B k^4 t) + Seq(k) (1 - exp(-2 B k^4 t)).
D: surface diffusivity, gamma: surface energy, Omega: atomic volume,
nu: surface atoms per area, Seq: thermal equilibrium spectrum.
Line spectra obey variance = integral of S dk/(2 pi) over all real k.
Tests use scaled units with B = 1; the example uses nm and s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function

rng = np.random.default_rng(4)


# ---------- Einstein relation on a disordered periodic hopping lattice -------
def hopping_generator(site_energy, barrier, force, twist):
    """Energies in kB T, force in kB T per lattice spacing."""
    n = len(site_energy)
    forward = np.exp(site_energy - barrier + force / 2)
    backward = np.exp(np.roll(site_energy, -1) - barrier - force / 2)
    matrix = np.zeros((n, n), complex)
    for i in range(n):
        j = (i + 1) % n
        matrix[j, i] += forward[i] * np.exp(1j * twist)
        matrix[i, j] += backward[i] * np.exp(-1j * twist)
        matrix[i, i] -= forward[i]
        matrix[j, j] -= backward[i]
    return matrix, forward, backward


def drift_velocity(site_energy, barrier, force):
    matrix, forward, backward = hopping_generator(
        site_energy, barrier, force, 0.0)
    system = matrix.real.copy()
    system[-1] = 1.0
    target = np.zeros(len(site_energy))
    target[-1] = 1.0
    occupation = np.linalg.solve(system, target)
    return np.sum(occupation * forward - np.roll(occupation, -1) * backward)


site_energy = rng.uniform(0, 1, 6)
barrier = rng.uniform(1.5, 2.5, 6)
twist = 1e-3
twisted = hopping_generator(site_energy, barrier, 0.0, twist)[0]
lattice_diffusivity = -np.max(np.linalg.eigvals(twisted).real) / twist**2
force = 1e-3
lattice_mobility = (drift_velocity(site_energy, barrier, force)
                    - drift_velocity(site_energy, barrier, -force)) / (2 * force)
einstein_ratio = lattice_mobility / lattice_diffusivity
assert abs(einstein_ratio - 1) < 1e-4


# ---------- full geometry of a curved surface, periodic box of side 2 pi -----
def gradient(field):
    transform = np.fft.fft2(field)
    parts = []
    for axis in (0, 1):
        n = field.shape[axis]
        wave = np.fft.fftfreq(n) * n
        wave[n // 2] = 0.0
        shape = (n, 1) if axis == 0 else (1, n)
        parts.append(np.fft.ifft2(1j * wave.reshape(shape) * transform).real)
    return parts


def divergence(first, second):
    return gradient(first)[0] + gradient(second)[1]


def stretch_factor(height):
    hx, hy = gradient(height)
    return np.sqrt(1 + hx**2 + hy**2)


def curvature(height):
    hx, hy = gradient(height)
    stretch = np.sqrt(1 + hx**2 + hy**2)
    return -divergence(hx / stretch, hy / stretch)


def surface_velocity(height):
    """Height change rate from the surface Laplacian of curvature, B = 1."""
    hx, hy = gradient(height)
    stretch = np.sqrt(1 + hx**2 + hy**2)
    cx, cy = gradient(curvature(height))
    along = (hx * cx + hy * cy) / stretch**2
    return divergence(stretch * (cx - hx * along), stretch * (cy - hy * along))


grid = 2 * np.pi * np.arange(32) / 32
X, Y = np.meshgrid(grid, grid, indexing="ij")

# Chemical potential: energy change on adding material, at finite slope
bumpy = 0.3 * np.cos(X + 0.4) + 0.2 * np.sin(X - 2 * Y)
added = np.cos(X) + 0.5 * np.sin(X - 2 * Y + 0.3) + 0.2
eps = 1e-5
area_change = np.mean(stretch_factor(bumpy + eps * added)
                      - stretch_factor(bumpy - eps * added)) / (2 * eps)
curvature_work = np.mean(curvature(bumpy) * added)
assert abs(area_change - curvature_work) < 1e-7


def modal_rate(mx, my, amplitude):
    height = amplitude * np.cos(mx * X + my * Y)
    return -np.sum(surface_velocity(height) * height) / np.sum(height**2)


# Fourth power and isotropy
modes = [(1, 0), (1, 1), (2, 1), (3, 0), (3, 4), (5, 0)]
wave_sizes = np.array([np.hypot(*mode) for mode in modes])
rates = np.array([modal_rate(*mode, 1e-4) for mode in modes])
rate_exponent = np.polyfit(np.log(wave_sizes), np.log(rates), 1)[0]
assert np.max(np.abs(rates / wave_sizes**4 - 1)) < 1e-5
assert abs(rates[4] / rates[5] - 1) < 1e-5

# First correction for finite slope
test_slope = 0.1
slope_coefficient = (1 - modal_rate(1, 0, test_slope)) / test_slope**2
assert abs(slope_coefficient - 0.75) < 0.02

# Spectrum after full nonlinear evolution
phases = rng.uniform(0, 2 * np.pi, 4)
mode_numbers = np.arange(1, 5)


def spectrum_error(mode_slope, duration=0.004):
    start = sum(mode_slope / m * np.cos(m * grid + p)
                for m, p in zip(mode_numbers, phases))
    solution = solve_ivp(
        lambda t, h: surface_velocity(h.reshape(-1, 1)).ravel(),
        (0, duration), start, method="Radau", rtol=1e-8, atol=1e-12)
    assert solution.success
    before = np.abs(np.fft.fft(start)[1:5])**2
    after = np.abs(np.fft.fft(solution.y[:, -1])[1:5])**2
    predicted = before * np.exp(-2 * mode_numbers**4 * duration)
    return np.max(np.abs(after / predicted - 1))


error_large, error_small = spectrum_error(0.04), spectrum_error(0.02)
assert error_small < 0.02
assert 3.3 < error_large / error_small < 4.7


# ---------- thermal term: propagate covariance of a noisy discrete profile ---
sites = 128
identity = np.eye(sites)
minus_laplacian = (2 * identity - np.roll(identity, 1, axis=0)
                   - np.roll(identity, -1, axis=0))
thermal = 0.02
duration = 1 / (2 * (2 * np.pi * 2 / sites)**4)
doublings = 26
step = duration / 2**doublings
propagator = identity - step * minus_laplacian @ minus_laplacian
noise = 2 * thermal * step * minus_laplacian
for _ in range(doublings):
    noise = noise + propagator @ noise @ propagator.T
    propagator = propagator @ propagator
index = np.arange(sites)
separation = np.abs(index[:, None] - index[None, :])
separation = np.minimum(separation, sites - separation)
initial_covariance = np.exp(-separation / 4.0)
final_covariance = propagator @ initial_covariance @ propagator.T + noise
thermal_error = 0.0
for m in (1, 2, 3):
    k = 2 * np.pi * m / sites
    wave = np.exp(1j * k * index)
    initial = (wave.conj() @ initial_covariance @ wave).real / sites
    final = (wave.conj() @ final_covariance @ wave).real / sites
    decay = np.exp(-2 * k**4 * duration)
    expected = initial * decay + thermal / k**2 * (1 - decay)
    thermal_error = max(thermal_error, abs(final / expected - 1))
# Allowance for the finite lattice spacing, of order k^2/6 times the exponent
assert thermal_error < 0.02


# ---------- corner rounding: nonlinear evolution of a wedge, B t = 1 ---------
def wedge_recession(slope, cells):
    half_width = 8.0
    dx = 2 * half_width / cells
    x = -half_width + dx * np.arange(cells)

    def velocity(t, h):
        s = (np.roll(h, -1) - h) / dx
        stretch = np.sqrt(1 + s**2)
        tangent = s / stretch
        bend = -(tangent - np.roll(tangent, 1)) / dx
        flow = (np.roll(bend, -1) - bend) / (dx * stretch)
        return (flow - np.roll(flow, 1)) / dx

    solution = solve_ivp(velocity, (0, 1), -slope * np.abs(x), method="BDF",
                         rtol=1e-6, atol=1e-9)
    assert solution.success
    return -solution.y[cells // 2, -1]


gentle_recession = wedge_recession(0.01, 160) / 0.01
assert abs(gentle_recession / (2 / np.pi * gamma_function(0.75)) - 1) < 0.01
corner_coefficient = wedge_recession(1.0, 160)
assert abs(wedge_recession(1.0, 80) / corner_coefficient - 1) < 0.03

# ---------- worked example: rough values for silicon in hydrogen -------------
temperature = 1173.0          # K
diffusivity = 1e5             # nm^2/s
surface_energy = 1.0          # J/m^2
atomic_volume = 0.020         # nm^3
atom_density = atomic_volume**(-2 / 3)     # nm^-2
sigma0, corr_length = 2.0, 50.0            # nm
wall_height = 220.0                        # nm
anneal_time = 60.0                         # s
wavelength, mode_index, clad_index = 1550.0, 2.4, 1.44
thermal_energy = const.k * temperature     # J
thermal_area = thermal_energy / surface_energy * 1e18   # nm^2
B = diffusivity * atomic_volume**2 * atom_density / thermal_area


def initial_spectrum(k):
    return 2 * sigma0**2 * corr_length / (1 + (k * corr_length)**2)


def survival(k, time):
    return np.exp(-2 * B * k**4 * time)


def moment(power, time):
    """Integral of k^power S dk/(2 pi) over all k, thermal term left out."""
    tau = 2 * B * time / corr_length**4
    upper = np.inf if time == 0 else (40 / tau)**0.25
    value = quad(lambda u: u**power * np.exp(-tau * u**4) / (1 + u**2),
                 0, upper, limit=300)[0]
    return 2 * sigma0**2 / np.pi * value / corr_length**power


for k in (0.004, 0.02, 0.05):
    transform = 2 * sigma0**2 * quad(lambda u: np.exp(-u / corr_length),
                                     0, np.inf, weight="cos", wvar=k)[0]
    assert abs(transform / initial_spectrum(k) - 1) < 1e-5
assert abs(moment(0, 0) / sigma0**2 - 1) < 1e-8
late_time = (100 * corr_length)**4 / (2 * B)
late_variance = (2 * sigma0**2 * corr_length / np.pi * gamma_function(1.25)
                 * (2 * B * late_time)**-0.25)
assert abs(moment(0, late_time) / late_variance - 1) < 1e-4

vacuum_k = 2 * np.pi / wavelength
k_low = vacuum_k * (mode_index - clad_index)
k_high = vacuum_k * (mode_index + clad_index)
k_back = 2 * vacuum_k * mode_index


def angular_spectrum(time):
    def integrand(angle):
        k = vacuum_k * (mode_index - clad_index * np.cos(angle))
        return initial_spectrum(k) * survival(k, time)
    return quad(integrand, 0, np.pi)[0] / np.pi


scatter_ratio = angular_spectrum(anneal_time) / angular_spectrum(0)
variance_ratio = moment(0, anneal_time) / sigma0**2
smoothing_length = (B * anneal_time)**0.25
slope_time = brentq(lambda t: np.sqrt(moment(2, t)) - 0.1, 1e-5, 10.0)


def thermal_spectrum(k):
    return thermal_area / (wall_height * k**2)


thermal_variance = (thermal_area / (np.pi * wall_height)
                    * (2 * B * anneal_time)**0.25
                    * quad(lambda u: -np.expm1(-u**4) / u**2, 0, np.inf)[0])
k_cross = brentq(lambda k: initial_spectrum(k) * survival(k, anneal_time)
                 - thermal_spectrum(k) * (1 - survival(k, anneal_time)),
                 0.01, 0.08)

# Evaporation into vacuum from a 1 nm ripple at the smallest scattering k
vapour_torr = 1e-9
atom_mass = 28.0 * const.atomic_mass
ripple_curvature = k_low**2 * 1.0
excess = np.expm1(atomic_volume * ripple_curvature / thermal_area)
evaporation_flux = (vapour_torr * const.torr * excess
                    / np.sqrt(2 * np.pi * atom_mass * thermal_energy))
evaporation_rate = evaporation_flux * 1e-18 * atomic_volume
evaporation_ratio = evaporation_rate / (B * k_low**4)

activation_ev = 2.5
heated = temperature + 10
diffusion_factor = np.exp(activation_ev * const.e / const.k
                          * (1 / temperature - 1 / heated))
heating_factor = diffusion_factor * temperature / heated

print("TESTS")
print(f"Einstein mobility ratio: {einstein_ratio:.6f}")
print(f"Fitted exponent of decay rate: {rate_exponent:.5f}")
print(f"Finite-slope coefficient: {slope_coefficient:.4f}")
print(f"Spectrum error, mode slope 0.04: {error_large:.2e}")
print(f"Spectrum error, mode slope 0.02: {error_small:.2e}")
print(f"Thermal spectrum largest error: {thermal_error:.2e}")
print("INPUTS (rough values)")
print(f"Temperature: {temperature:.0f} K")
print(f"Surface diffusivity: {diffusivity:.1e} nm^2/s")
print(f"Surface energy: {surface_energy:.1f} J/m^2")
print(f"Atomic volume: {atomic_volume:.3f} nm^3")
print(f"Initial rms roughness: {sigma0:.1f} nm")
print(f"Correlation length: {corr_length:.0f} nm")
print(f"Wall height: {wall_height:.0f} nm")
print(f"Anneal time: {anneal_time:.0f} s")
print(f"Optical wavelength: {wavelength:.0f} nm")
print(f"Mode index, cladding index: {mode_index:.2f}, {clad_index:.2f}")
print("RESULTS")
print(f"Surface atom density, rough estimate from atomic volume: {atom_density:.2f} nm^-2")
print(f"kB T / surface energy: {thermal_area:.5f} nm^2")
print(f"B: {B:.3e} nm^4/s = {B * 1e-36:.3e} m^4/s")
print(f"Smoothing length (B t)^(1/4): {smoothing_length:.1f} nm")
for period in (100, 200, 400):
    half_time = np.log(2) / (2 * B * (2 * np.pi / period)**4)
    print(f"Power half-life, period {period} nm: {half_time:.3g} s")
for time in (6, 60, 600):
    print(f"Rms roughness after {time} s: {np.sqrt(moment(0, time)):.3f} nm")
print(f"Variance ratio after anneal: {variance_ratio:.3f}")
for label, k in (("lowest", k_low), ("highest", k_high), ("back", k_back)):
    print(f"Scattering k, {label}: {k * 1e3:.2f} rad/um; "
          f"S before {initial_spectrum(k):.1f} nm^3, "
          f"surviving fraction {survival(k, anneal_time):.4f}")
print(f"Angle-averaged spectrum ratio: {scatter_ratio:.3f}")
print("NEGLECTED EFFECTS")
print(f"Time when rms slope without thermal ripples falls to 0.1: {slope_time * 1e3:.2f} ms")
print(f"Rms slope after anneal, without thermal ripples: {np.sqrt(moment(2, anneal_time)):.4f}")
print(f"Thermal rms, height-averaged: {np.sqrt(thermal_variance):.4f} nm")
print(f"Thermal part dominates above k: {k_cross * 1e3:.1f} rad/um")
print(f"Vapour pressure assumed: {vapour_torr:.0e} Torr")
print(f"Evaporation/diffusion rate at lowest k: {evaporation_ratio:.2e}")
for factor in (0.5, 2.0):
    changed = np.sqrt(moment(0, factor * anneal_time))
    print(f"Rms if stiffness is {factor:.1f} times: {changed:.3f} nm")
print(f"Activation energy assumed: {activation_ev:.1f} eV")
print(f"Factor in B for +10 K: {heating_factor:.3f}")
print(f"Corner recession coefficient, 90 deg, third decimal uncertain: {corner_coefficient:.3f}")
print(f"Corner recession: {corner_coefficient * smoothing_length:.1f} nm")
print(f"k times wall height, lowest k: {k_low * wall_height:.2f}")
print("success")
```

Output:

```
TESTS
Einstein mobility ratio: 1.000000
Fitted exponent of decay rate: 4.00000
Finite-slope coefficient: 0.7426
Spectrum error, mode slope 0.04: 1.66e-02
Spectrum error, mode slope 0.02: 4.13e-03
Thermal spectrum largest error: 2.36e-03
INPUTS (rough values)
Temperature: 1173 K
Surface diffusivity: 1.0e+05 nm^2/s
Surface energy: 1.0 J/m^2
Atomic volume: 0.020 nm^3
Initial rms roughness: 2.0 nm
Correlation length: 50 nm
Wall height: 220 nm
Anneal time: 60 s
Optical wavelength: 1550 nm
Mode index, cladding index: 2.40, 1.44
RESULTS
Surface atom density, rough estimate from atomic volume: 13.57 nm^-2
kB T / surface energy: 0.01620 nm^2
B: 3.352e+04 nm^4/s = 3.352e-32 m^4/s
Smoothing length (B t)^(1/4): 37.7 nm
Power half-life, period 100 nm: 0.663 s
Power half-life, period 200 nm: 10.6 s
Power half-life, period 400 nm: 170 s
Rms roughness after 6 s: 1.624 nm
Rms roughness after 60 s: 1.402 nm
Rms roughness after 600 s: 1.139 nm
Variance ratio after anneal: 0.491
Scattering k, lowest: 3.89 rad/um; S before 385.4 nm^3, surviving fraction 0.9991
Scattering k, highest: 15.57 rad/um; S before 249.1 nm^3, surviving fraction 0.7896
Scattering k, back: 19.46 rad/um; S before 205.5 nm^3, surviving fraction 0.5618
Angle-averaged spectrum ratio: 0.940
NEGLECTED EFFECTS
Time when rms slope without thermal ripples falls to 0.1: 3.87 ms
Rms slope after anneal, without thermal ripples: 0.0157
Thermal rms, height-averaged: 0.0359 nm
Thermal part dominates above k: 36.9 rad/um
Vapour pressure assumed: 1e-09 Torr
Evaporation/diffusion rate at lowest k: 9.43e-05
Rms if stiffness is 0.5 times: 1.475 nm
Rms if stiffness is 2.0 times: 1.325 nm
Activation energy assumed: 2.5 eV
Factor in B for +10 K: 1.222
Corner recession coefficient, 90 deg, third decimal uncertain: 0.733
Corner recession: 27.6 nm
k times wall height, lowest k: 0.86
success
```
